# Why Cooled GaN Films Crack on Silicon but Not on Sapphire

In a crack calculation for a GaN wafer, one must decide whether the film stress enters with its sign or as a magnitude. The usual energy criterion contains the square of the stress. If a magnitude is put into it, a 2 µm film on sapphire is predicted to crack, as it is on silicon. The sign of the stress, which comes from the difference in thermal expansion, decides whether the criterion applies at all.

The example is a 2 µm c-plane film cooled from 1050 °C to 25 °C on 675 µm Si(111) or 430 µm c-plane sapphire. The material parameters are rough typical values.

## The stress left by cooling

Assume first that the film has no stress at the growth temperature, that it stays bonded, and that the substrate is so thick that the film barely deforms it. Let $\Delta T>0$ be the temperature drop and $\alpha$ the in-plane expansion coefficient averaged over that interval. Subscripts $f$ and $s$ denote film and substrate. Tension is positive.

From a common initial length $L$, the substrate shrinks to $L(1-\alpha_s\Delta T)$. A detached film would shrink to $L(1-\alpha_f\Delta T)$. The bonded film must take the substrate's length, so its elastic strain is

$$\varepsilon=\frac{L(1-\alpha_s\Delta T)-L(1-\alpha_f\Delta T)}{L(1-\alpha_f\Delta T)}\simeq(\alpha_f-\alpha_s)\Delta T .$$

Replacing the denominator by $L$ lowers the strain by about 0.6% here. A film that wants to shrink more than its substrate is held stretched; one that wants to shrink less is held compressed.

The film's top surface is free, so $\sigma_{zz}=0$, while $\sigma_{xx}=\sigma_{yy}=\sigma$. For an isotropic film with Young modulus $E$ and Poisson ratio $\nu$, Hooke's law gives $\varepsilon=(\sigma-\nu\sigma)/E$. Hence

$$\sigma=M_f(\alpha_f-\alpha_s)\Delta T,\qquad M=\frac{E}{1-\nu}.$$

For GaN, $E=320$ GPa and $\nu=0.32$ give $M_f=470.6$ GPa. The mean expansions, in $10^{-6}$/K, are 5.6 for GaN, 3.8 for silicon and 7.5 for sapphire. With $\Delta T=1025$ K,

$$\sigma_{\rm Si}=470.6\times1.8\times10^{-6}\times1025=+0.87\ {\rm GPa},$$

$$\sigma_{\rm sapphire}=470.6\times(-1.9\times10^{-6})\times1025=-0.92\ {\rm GPa}.$$

The magnitudes nearly agree, so the different behaviour cannot be put down to a smaller stress on sapphire.

## Why lattice mismatch is not the explanation

Lattice mismatch has the same signs. Forcing GaN to match the surface period of silicon would stretch it by 20.4%; matching sapphire would compress it by 13.9%. Linear elasticity would turn these strains into +96 and −65 GPa. Such values lie far outside the range of linear elasticity, and they show that a micrometre-thick film cannot keep this strain. Dislocations and other growth processes remove nearly all of it at high temperature.

The part that survives, together with strain from island coalescence and buffer layers, is the growth strain $\varepsilon_g$. If it does not relax during cooling, strains add:

$$\sigma=M_f\left[\varepsilon_g+(\alpha_f-\alpha_s)\Delta T\right].$$

The thermal explanation therefore holds when $\varepsilon_g$ is small compared with the thermal strain, about 0.19% in magnitude on either substrate.

## Energy released by a crack in tension

Consider a vertical crack that cuts the whole film thickness $h$ and runs along the film, a channel crack. Once it is long compared with $h$, its front advances in a steady state: each advance turns a slice of intact film far ahead into an equal slice of cracked film far behind.

Let $x$ be depth below the film surface and $\delta(x)$ the crack opening far behind the front. To restore the intact state there, apply closing tractions to the crack faces and raise them from zero to $\sigma$. The response is linear, so the work per unit length is half the final traction times the opening. This work is the energy lost when the crack passes. The new crack area per unit length is $h$, so the energy release rate $G$ obeys

$$Gh=\frac{\sigma}{2}\int_0^h\delta(x)\,dx .$$

Far behind the front nothing varies along the channel, so cracking adds no strain in that direction. The opening is a plane-strain problem with modulus $E'=E/(1-\nu^2)$, which is 356.5 GPa for GaN. By linearity and scaling, $\delta$ is $\sigma h/E'_f$ times a function of $x/h$. Thus

$$G=Z\frac{\sigma^2h}{E'_f},\qquad Z=\frac{E'_f}{2\sigma h^2}\int_0^h\delta\,dx .$$

### A case solved by hand

The size of $Z$ can be seen in a uniform solid whose surface $x=0$ is held by a frictionless roller. By mirror symmetry this is half of an infinite solid with a crack on $-h<x<h$. Let $y$ be normal to the crack, $\zeta=x+iy$, and $W(\zeta)$ an analytic function. The stresses

$$\sigma_{yy}={\rm Re}\,W+y\,{\rm Im}\,W',\quad \sigma_{xx}={\rm Re}\,W-y\,{\rm Im}\,W',\quad \sigma_{xy}=-y\,{\rm Re}\,W'$$

satisfy equilibrium, because $\partial_y{\rm Re}\,W=-{\rm Im}\,W'$ and $\partial_y{\rm Im}\,W={\rm Re}\,W'$. Their sum $\sigma_{xx}+\sigma_{yy}=2\,{\rm Re}\,W$ is harmonic, as compatibility requires. With shear modulus $\mu$, plane-strain Hooke's law gives

$$2\mu\,\partial_yv=(1-2\nu)\,{\rm Re}\,W+y\,{\rm Im}\,W'.$$

This integrates to $2\mu v=2(1-\nu)\,{\rm Im}\int W\,d\zeta-y\,{\rm Re}\,W$. Since $E'=2\mu/(1-\nu)$, the displacement on $y=0$ is $v=(2/E')\,{\rm Im}\int W\,d\zeta$.

Cracking adds a stress $-\sigma$ on the faces and none far away. The function that does this is

$$W=\sigma\left(\frac{\zeta}{\sqrt{\zeta^2-h^2}}-1\right),\qquad \int W\,d\zeta=\sigma\left(\sqrt{\zeta^2-h^2}-\zeta\right).$$

On the upper face the root is $i\sqrt{h^2-x^2}$; beyond the tips it is real, so $v=0$ there. The opening is twice $v$:

$$\delta=\frac{4\sigma}{E'}\sqrt{h^2-x^2},\qquad \int_0^h\delta\,dx=\frac{4\sigma}{E'}\frac{\pi h^2}{4}=\frac{\pi\sigma h^2}{E'} .$$

Hence $Z=\pi/2=1.571$. A finite-element solution of the same case gives 1.567.

### The free surface and the real substrates

A real film surface has no roller. For fixed face loads, the equilibrium displacement maximizes load times displacement minus strain energy, and the maximum equals $\frac12\sigma\int\delta\,dx$. Removing the roller admits more displacements, so $Z$ cannot fall. Making the substrate softer lowers the strain energy of every displacement, so again $Z$ cannot fall.

Finite elements with a free surface give $Z=1.97$ for a uniform solid, 2.66 for GaN on silicon and 1.81 for GaN on sapphire. The order follows from the argument above: with the chosen constants, silicon is softer than GaN both in shear and in plane-strain area change, and sapphire is stiffer in both.

The uniform case can be read in a second way. Let a plane-strain crack deepen from zero to $h$. At depth $a$ its stress intensity is $K=F\sigma\sqrt{\pi a}$, and it releases $K^2/E'$ per unit area. Integration over depth gives

$$Gh=\int_0^h\frac{F^2\pi\sigma^2a}{E'}\,da=\frac{\pi F^2}{2}\frac{\sigma^2h^2}{E'},\qquad Z=\frac{\pi F^2}{2}.$$

The computed opening near the tip gives $F=1.109$ and so $Z=1.93$, about 2% below the value from the opening area. Both routes describe the same released energy and would agree exactly in a perfect calculation; the gap is numerical error, mainly in the fitted $F$. I use the area values, since the area enters the definition of $Z$ directly.

## When the film on silicon can crack

A channel can run when $G$ reaches the fracture energy $\Gamma$, the energy needed per unit area of crack. The critical thickness is

$$h_c=\frac{\Gamma E'_f}{Z\sigma^2}.$$

With a rough $\Gamma=4$ J/m², silicon gives

$$h_c=\frac{4\times356.5\times10^9}{2.66\times(0.868\times10^9)^2}\ {\rm m}=0.71\ \mu{\rm m}.$$

The 2 µm film has $G=11.3$ J/m², almost three times $\Gamma$. Thinner films under the same stress store less energy per unit area, so a film below $h_c$ cannot feed a steady channel that ends at the interface, although it is in tension. A crack that also cuts into the softer silicon can release more extra energy than the extra cut costs, so it may run in a thinner film. How much thinner depends on the fracture energy of silicon; if that is near 3 J/m², the limit falls to roughly 0.6 µm.

At fixed thickness the criterion becomes a stress limit,

$$\sigma_c=\sqrt{\frac{\Gamma E'_f}{Zh}}=0.52\ {\rm GPa}\quad(h=2\ \mu{\rm m}).$$

If the mean expansion mismatch is used at every temperature, stress grows in proportion to the cooling, and the limit is reached after $1025\times0.517/0.868\simeq610$ K, near 440 °C. Real expansion coefficients vary with temperature, so this is only an estimate. At the limit a channel ending at the interface becomes possible; it need not start at once, and one that enters the silicon may become possible somewhat earlier. A crack needs a flaw to grow from, such as a pit or a damaged wafer edge, and a film with few flaws may survive above $h_c$.

## Why compression gives no such crack

If $\sigma=-0.92$ GPa is inserted into the formula for $G$, the square hides the sign and $h_c$ comes out as 0.94 µm. That is the critical thickness of the film on sapphire if its stress were reversed with all else held fixed. It is not a cracking limit for the compressed film, because the derivation used $\delta\propto\sigma$. For negative $\sigma$ this makes $\delta$ negative: the crack faces would pass through each other.

The correct problem forbids overlap. Let $U[\delta]$ be the strain energy of the disturbance made by an opening $\delta$. It is positive for any non-zero opening. Relative to the intact film, the energy per unit length is

$$\Pi[\delta]=U[\delta]-\sigma\int_0^h\delta\,dx,\qquad \delta\ge0 .$$

For $\sigma>0$ the second term favours opening, and the minimum is $-\frac12\sigma\int\delta\,dx$, as before. For $\sigma<0$ both terms are non-negative, so the minimum is at $\delta=0$, where $\Pi=0$. The faces stay in contact and transmit the film's pressure. No energy is released, so $G=0$, whatever the film thickness within this thin-film model.

Sliding does not change this for vertical cracks. In a film with equal stress in all in-plane directions, the traction on a vertical plane with normal $\mathbf n$ is $\sigma\mathbf n$, which has no shear part. Inclined planes do carry shear, and cracks on them are outside this argument.

A numerical minimization with overlap forbidden gives a mouth opening of 38 nm for the crack on silicon and zero on sapphire. The stored elastic energies are similar; the crack can release energy in one film and not in the other.

## What can still go wrong on sapphire

### Buckling of a debonded film

A compressed film can release energy by lifting off the substrate, provided that part of it has already lost adhesion. Take a long debonded strip of half-width $b$, clamped at its edges $s=\pm b$. Its bending stiffness is $D=E'_fh^3/12$, and its deflection $w(s)$ obeys

$$D\,w''''+|\sigma|h\,w''=0 .$$

With $k^2=|\sigma|h/D$, the even solutions are $w=A+C\cos ks$. The condition $w'(b)=0$ requires $\sin kb=0$, whose lowest non-zero root is $kb=\pi$; $w(b)=0$ then fixes $A=C$. The odd solutions $w=Bs+C\sin ks$ require $\tan kb=kb$, whose first positive root, about 4.49, is higher. For a shape that does not vary along the strip, the buckling stress is therefore

$$\sigma_b=\frac{D}{h}\frac{\pi^2}{b^2}=\frac{\pi^2}{12}E'_f\left(\frac hb\right)^2 .$$

Setting $\sigma_b=0.92$ GPa for the 2 µm film gives $b=36$ µm. By this estimate the debonded strip must be about 70 µm wide, some 36 times the film thickness. The film is also compressed along the strip, so a shape that varies in that direction can buckle at a slightly lower stress. For a well-bonded film this is a demanding condition; for a contaminated interface it is a failure to look for. Debonding that spreads inward from a free edge needs no buckling. It relieves the stress normal to the edge and releases $\sigma^2h/(2E'_f)$ per unit area for either sign of $\sigma$, about 2.4 J/m² for the 2 µm film on sapphire. In compression such a debond advances by sliding, which friction resists, but a weak interface can still fail this way.

### Very thick films

The thin-film stress is uniform through the film. A thick film bends the wafer, and bending can put the top of a compressed film into tension. Let $z$ be height above the interface, $H$ the substrate thickness, $\eta=h/H$ and $m=M_f/M_s$. Let $\varepsilon$ be the misfit strain found above, and let the free wafer add a strain $e_0+kz/H$. The stress is $M_f(\varepsilon+e_0+kz/H)$ in the film and $M_s(e_0+kz/H)$ in the substrate. Zero net force and zero net moment about the interface, divided by $M_sH$ and $M_sH^2$, give

$$(1+m\eta)e_0+\tfrac12(m\eta^2-1)k=-m\eta\varepsilon,$$

$$\tfrac12(m\eta^2-1)e_0+\tfrac13(1+m\eta^3)k=-\tfrac12m\eta^2\varepsilon .$$

The determinant is $\frac13(1+m\eta)(1+m\eta^3)-\frac14(m\eta^2-1)^2=Q/12$, with

$$Q=1+4m\eta+6m\eta^2+4m\eta^3+m^2\eta^4 .$$

Cramer's rule then gives

$$e_0=-\frac{m\eta\varepsilon(4+3\eta+m\eta^3)}{Q},\qquad k=-\frac{6m\eta\varepsilon(1+\eta)}{Q}.$$

At the top, $z=h$, so the strain is $\varepsilon+e_0+k\eta$. Over the common denominator $Q$, the terms in $m\eta$ and $m^2\eta^4$ cancel, leaving

$$\sigma_{\rm top}=M_f\varepsilon\,\frac{1-3m\eta^2-2m\eta^3}{Q}.$$

For equal moduli the numerator is $(1+\eta)^2(1-2\eta)$, and the sign changes when the film is half as thick as the substrate. For GaN on 430 µm sapphire it changes at $\eta=0.556$, or 239 µm. This linear theory assumes a bow small compared with the wafer thickness. A whole wafer with so thick a film can violate that, so the value is only a guide. In films thicker than this reversal value the top surface is in tension, and the argument for closed cracks fails there. The tension starts from zero, so this is not itself a cracking thickness. Films of a few micrometres are far from this regime.

The substrate stress at the interface is $M_se_0\simeq-4\eta M_f\varepsilon$ for small $\eta$. For the 2 µm film it is about +17 MPa in sapphire and −10 MPa in silicon. The substrate's uniform strain and its bending together lower the magnitude of the mean film stress by 1.5% on sapphire and 2.4% on silicon.

## What to do about it

A continuous film on silicon avoids these channels if it is thin enough or enters cooling with enough compression. At the stress limit $M_f\varepsilon_g+0.868=0.517$ GPa, so

$$\varepsilon_g=\frac{0.517-0.868}{470.6}=-0.075\% .$$

A 2 µm film needs at least this much compressive growth strain, retained through cooling, to stay at or below the limit for a crack that ends at the interface. Guarding against cracks that enter the silicon takes more, by roughly a tenth if the fracture energy of silicon is near 3 J/m². AlN and AlGaN layers can supply it because their in-plane lattice periods are smaller than that of GaN. Thicker films need more, since $\sigma_c$ falls as $h^{-1/2}$. Too much compression is also a risk: it bends the wafer during growth.

For a film of a few micrometres on sapphire, channel cracks call for a look at growth rather than cooling. In much thicker films, the tension that cooling leaves in the sapphire must be checked too, since the substrate itself may crack. With the same moduli and fracture energy at growth temperature, a 2 µm film reaches its limit at a tensile growth stress of 0.63 GPa, a strain of 0.13%. Cooling would then take the stress to $0.63-0.92=-0.29$ GPa. A film could thus crack while growing and be found in compression at room temperature.

The expansion data deserve the most care. Changing the GaN–silicon mismatch by $\mp0.5\times10^{-6}$/K moves $h_c$ from 0.71 µm to 1.36 or 0.43 µm, because $h_c$ varies as the inverse square of the mismatch. Ignoring the softness of silicon would give 0.96 µm. Using a rough set of hexagonal elastic constants for GaN raises $M_f$ by 1.7%, which by itself lowers $h_c$ by about 3%. The crystal's anisotropy also changes how easily the crack opens; this effect depends also on the shear constant $c_{44}$ and is not included here. The fracture energy enters in proportion and is itself uncertain.

These results fit the broad pattern in practice. GaN on silicon without strain-compensating layers is limited to roughly a micrometre, whereas crack-free films of several micrometres are ordinary on sapphire. The assumption of zero growth strain matters greatly: each 0.1% of growth strain shifts the stress by 0.47 GPa, about half of the thermal value. Buffer layers, temperature-dependent moduli and creep of hot silicon are also left out. A calculated $h_c$ is therefore a guide to scale, and a wafer-curvature measurement during growth and cooling is the better basis for a process limit. The numerical output below lists the inputs and results.

## Computed results

```
Growth, room temperature: 1050, 25 C
Cooling interval: 1025 K
Film thickness: 2.0 um; fracture energy: 4.0 J/m^2
Substrates Si, sapphire: 675, 430 um
GaN: E = 320 GPa, nu = 0.320, mean alpha = 5.6e-6 /K
GaN: M = 470.6 GPa, Ep = 356.5 GPa, period = 0.3189 nm
Si: E = 169 GPa, nu = 0.262, mean alpha = 3.8e-6 /K
Si: M = 229.0 GPa, Ep = 181.5 GPa, period = 0.3840 nm
Sapphire: E = 430 GPa, nu = 0.280, mean alpha = 7.5e-6 /K
Sapphire: M = 597.2 GPa, Ep = 466.6 GPa, period = 0.2747 nm
Si: thermal film strain = +0.1845 %
Si: thermal film stress = +0.868 GPa
Si: coherent lattice strain = +20.4 %, linear stress = +96 GPa
Si: mean film stress with bending = +0.848 GPa (change in size -2.39 %)
Si: substrate stress at interface = -10.1 MPa
Sapphire: thermal film strain = -0.1948 %
Sapphire: thermal film stress = -0.916 GPa
Sapphire: coherent lattice strain = -13.9 %, linear stress = -65 GPa
Sapphire: mean film stress with bending = -0.903 GPa (change in size -1.45 %)
Sapphire: substrate stress at interface = +16.9 MPa
Z with surface roller: computed 1.567, exact 1.571
Z, uniform solid: from area 1.972, from K 1.931
K/(stress*sqrt(pi*h)), uniform solid: 1.109
Z for GaN on Si: 2.664; on sapphire: 1.807
Si: G of channel crack = 11.27 J/m^2
Si: critical thickness = 0.71 um
Si: same with uniform-solid Z = 0.96 um
Si: stress limit for this film = 0.517 GPa
Si: cooling to reach limit = 611 K, at 439 C
Si: same with bending = 626 K
Si: growth strain to stay at limit = -0.0746 %
Si: critical thickness, mismatch -0.5e-6 /K = 1.36 um
Si: critical thickness, mismatch +0.5e-6 /K = 0.43 um
Crack mouth opening on Si: 37.7 nm
Crack mouth opening on sapphire: 0.0 nm
Sapphire, stress sign reversed: critical thickness = 0.94 um
Sapphire: tensile growth stress limit = 0.628 GPa, strain = 0.1335 %
Sapphire: debond half-width for buckling = 35.8 um
Sapphire: film top turns tensile above 239 um, h/H = 0.556
GaN hexagonal biaxial modulus = 478.5 GPa (+1.7 % from isotropic)
Finite-length correction to thermal strain = +0.58 %
```
